# Worst-case oxide loss when a non-uniform nitride film clears

**Question**

A silicon nitride film of nominal thickness $d=100$ nm covers an oxide layer 10 nm thick. The nitride is removed in a wet etch with nominal rate $r=5$ nm/min. Over the wafer the nitride thickness varies by 5 percent and its etch rate by 3 percent. The selectivity, nitride rate divided by oxide rate, is $S=50$.

Use these conventions:

- The percentages are half-ranges. Thickness lies between $d(1-\delta)$ and $d(1+\delta)$ with $\delta=0.05$; the nitride rate lies between $r(1-\rho)$ and $r(1+\rho)$ with $\rho=0.03$.
- The selectivity is local: where the nitride etches at rate $b$, the oxide etches at $b/S$.
- Rates are constant in time, etching is vertical, and oxide starts to etch as soon as it is exposed.

The etching relations contain no physical constants, so they hold in atomic units or any other consistent set. Numbers are given in nm and minutes.

**(a)** Find the earliest and latest times at which nitride can clear.

**(b)** Find the largest possible oxide loss when the last nitride clears, and the site where it occurs.

**(c)** Find the result for small spreads. What is missed if oxide loss is counted only from the nominal clearing time?

**(d)** How does the answer change if (i) the oxide rate is the same everywhere, (ii) the rate error is shared by the whole wafer, or (iii) the thick sites are also the fast ones?

**(e)** Find the extra loss from a 10 percent overetch, and from an oxidized skin 1 nm thick on the nitride.

**(f)** Assess the effects of temperature and bath condition, and compare the model with a real nitride strip.

**Model answer to (a)**

A site with nitride thickness $a$ and rate $b$ clears at $t=a/b$. This time grows with $a$ and falls with $b$. The earliest clearing therefore belongs to a thin, fast site and the latest to a thick, slow one:

$$t_{\rm first}=\frac{d(1-\delta)}{r(1+\rho)}=\frac{95.0}{5.15}=18.45\ \text{min},$$

$$T=\frac{d(1+\delta)}{r(1-\rho)}=\frac{105.0}{4.85}=21.65\ \text{min}.$$

The longest possible exposure of oxide is the difference, 3.20 min.

**Model answer to (b)**

At time $T$ the oxide at a site $(a,b)$ has been exposed for $T-a/b$ and has etched at rate $b/S$. Its loss is

$$x(a,b)=\frac{b}{S}\left(T-\frac ab\right)=\frac{bT-a}{S}.$$

At fixed $T$ this rises with $b$ and falls with $a$. The worst site is thus the thin, fast one, with $a=d(1-\delta)$ and $b=r(1+\rho)$. Inserting these values and $T$ from part (a), the nominal rate $r$ cancels:

$$L=\frac dS\left[\frac{(1+\delta)(1+\rho)}{1-\rho}-(1-\delta)\right]
=\frac dS\,\frac{(1+\delta)(1+\rho)-(1-\delta)(1-\rho)}{1-\rho}.$$

The two products in the numerator are

$$(1+\delta)(1+\rho)=1+\delta+\rho+\delta\rho,\qquad
(1-\delta)(1-\rho)=1-\delta-\rho+\delta\rho.$$

On subtraction the terms $1$ and $\delta\rho$ cancel, while the linear terms add. Hence

$$\boxed{L=\frac{2d(\delta+\rho)}{S(1-\rho)}}$$

For the given film,

$$L=\frac{2(100)(0.08)}{50(0.97)}=0.330\ \text{nm}=3.30\ \text{angstrom}.$$

The same number follows from exposure time and local oxide rate: $3.20\ \text{min}\times0.103\ \text{nm/min}=0.330$ nm. This is 3.3 percent of the 10 nm oxide.

As an independent test, the layers were etched forward in steps of 0.002 min for all combinations of 21 thicknesses and 21 rates spanning the stated ranges. The largest loss was 0.3298 nm, at the thinnest, fastest site.

The value $L$ is reached if the wafer contains both a thick, slow site and a thin, fast site. If either is missing, the last clearing is earlier or the most exposed site loses less, and $L$ is an upper bound. If the quoted percentages were full ranges, $\delta$ and $\rho$ would each be halved, and $L$ would fall to slightly less than half.

**Model answer to (c)**

For $\rho\ll1$ the denominator $1-\rho$ may be replaced by 1:

$$L\simeq\frac{2d(\delta+\rho)}{S}=0.320\ \text{nm}.$$

The full result is larger than this estimate by the fraction $1/(1-\rho)-1=\rho/(1-\rho)$, or about 3 percent.

The factor 2 has a direct meaning. To first order in the spreads,

$$T\simeq\frac dr(1+\delta+\rho),\qquad t_{\rm first}\simeq\frac dr(1-\delta-\rho).$$

The last site clears late by $(d/r)(\delta+\rho)$, and the first site clears early by the same amount. Counting only from the nominal clearing time $d/r=20$ min keeps the first interval and drops the second. To the same order it gives $d(\delta+\rho)/S=0.160$ nm, half the leading-order loss. Without the small-spread approximation, this count gives $(21.65-20)(0.103)=0.170$ nm.

Two limits show the separate roles of the spreads. With uniform etch rate, $\rho=0$ and $L=2d\delta/S$. With uniform thickness, $\delta=0$ and $L=2d\rho/[S(1-\rho)]$. As $\rho\to1$ the slowest site takes ever longer to clear and the formula diverges. It ceases to apply earlier, when the calculated loss reaches the oxide thickness and the oxide is breached.

**Model answer to (d)**

**(i) Uniform oxide rate.** Every exposed oxide site now etches at $r/S$, so the loss is $(r/S)(T-a/b)$. It is largest where clearing is earliest, again at the thin, fast site:

$$L_{\rm i}=\frac dS\left[\frac{1+\delta}{1-\rho}-\frac{1-\delta}{1+\rho}\right]
=\frac dS\,\frac{(1+\delta)(1+\rho)-(1-\delta)(1-\rho)}{(1-\rho)(1+\rho)}.$$

The numerator is the one found in part (b), so

$$L_{\rm i}=\frac{2d(\delta+\rho)}{S(1-\rho^2)}=0.320\ \text{nm}.$$

The exposure time is unchanged, but the oxide at the fast site no longer etches 3 percent faster than nominal.

**(ii) Shared rate error.** Let every site have the same nitride rate $b$, whatever its value, and let the etch stop when the last nitride really clears. Then $T=d(1+\delta)/b$ and the thinnest site loses

$$L_{\rm ii}=\frac bS\left[\frac{d(1+\delta)}b-\frac{d(1-\delta)}b\right]=\frac{2d\delta}{S}=0.200\ \text{nm}.$$

A slower etch lengthens the exposure but slows the oxide removal in the same proportion. This cancellation requires stopping at actual clearing; it does not describe an etch of preset duration.

**(iii) Thick sites also fast.** Take $a=d(1+\delta u)$ and $b=r(1+\rho u)$ with $-1\le u\le1$. The derivative of $a/b$ with respect to $u$ has the sign of

$$\delta(1+\rho u)-\rho(1+\delta u)=\delta-\rho.$$

Here $\delta>\rho$, so the last site to clear has $u=1$, at time $T_{\rm iii}=d(1+\delta)/[r(1+\rho)]$. The loss elsewhere is

$$x(u)=\frac dS\left[\frac{(1+\rho u)(1+\delta)}{1+\rho}-(1+\delta u)\right].$$

The slope of the bracket is $\rho(1+\delta)/(1+\rho)-\delta=(\rho-\delta)/(1+\rho)<0$, so the largest loss is at $u=-1$:

$$L_{\rm iii}=\frac dS\,\frac{(1-\rho)(1+\delta)-(1+\rho)(1-\delta)}{1+\rho}
=\frac{2d(\delta-\rho)}{S(1+\rho)}=0.078\ \text{nm}.$$

The two variations now partly compensate. The loss therefore depends on the spatial relation between thickness and rate as well as on the sizes of the spreads. For the half-ranges given here, this loss is less than a quarter of the worst case; the relation matters less as one spread becomes small against the other, but slowly: with spreads in the ratio 10 to 1 the correlated loss is still about 0.8 of the worst case. The formula for $L_{\rm iii}$ holds for $\delta>\rho$; for $\rho>\delta$ the largest loss moves to $u=1$.

**Model answer to (e)**

**Overetch.** Continuing for a further $0.10\,T$ removes extra oxide at the fast site:

$$\Delta L=0.10(21.65)(0.103)=0.223\ \text{nm}.$$

The total becomes $0.330+0.223=0.553$ nm. Here the overetch is counted beyond the last clearing. If it is instead counted from the nominal time $d/r$, the etch stops at 22 min, the loss is $(5.15\times22-95)/50=0.366$ nm, and the extra loss is only 0.036 nm.

**Uniform skin.** Let the skin have thickness $s$ and etch at the local oxide rate $b/S$. Removing it takes $Ss/b$, so a site clears at $(a+Ss)/b$. The last clearing moves to

$$T'=T+\frac{Ss}{r(1-\rho)}.$$

At the thin, fast site the later finish adds $r(1+\rho)/S$ times this delay, which is $s(1+\rho)/(1-\rho)$. The skin on that site also protects its oxide for a time, which subtracts $s$. Therefore

$$\Delta L=s\left[\frac{1+\rho}{1-\rho}-1\right]=\frac{2\rho s}{1-\rho}=0.062\ \text{nm}.$$

**Patchy skin.** If the skin remains on the thick, slow site but is absent from the thin, fast one, the subtraction disappears:

$$\Delta L=s\,\frac{1+\rho}{1-\rho}=1.06\ \text{nm}.$$

The total is then $0.33+1.06=1.39$ nm, more than four times the loss without skin. One nanometre of oxide-like material costs as much etching time as 50 nm of nitride. This assumes that the skin etches as slowly as the underlying oxide; the extra loss scales inversely with the skin's rate and is 0.53 nm if the skin etches twice as fast. In this model, removing the skin completely before the nitride etch avoids that delay.

**Model answer to (f)**

**Temperature.** Take a bath at $T_0=433$ K and rough activation energies $E_n=1.0$ eV for nitride and $E_o=1.2$ eV for oxide, with each rate proportional to $\exp(-E/k_BT)$. For a small temperature difference $\Delta T$ between sites,

$$\ln(1.03)\simeq\frac{E_n\,\Delta T}{k_BT_0^2},$$

which gives $\Delta T=0.48$ K. Half a kelvin could thus account for the whole 3 percent increase in rate. If it does, the oxide rate at the hot site rises by the factor $1.03^{E_o/E_n}=1.03^{1.2}$ instead of 1.03. The loss is multiplied by $1.03^{0.2}$ and becomes 0.332 nm, a negligible change.

Heating the whole bath by 5 K, with the relative spreads held fixed, raises the oxide rate by a larger factor than the nitride rate. The selectivity falls to 47.0. Since $L\propto1/S$, the loss rises to $0.330(50/47.0)=0.351$ nm. This figure depends on the rough difference $E_o-E_n$. In a boiling acid bath a higher temperature also means less water, which lowers the apparent nitride energy; with $E_n=0.55$ eV and $E_o$ unchanged, for example, the selectivity would fall to 41.0 and the loss would rise to 0.40 nm.

**Comparison with a real strip.** The parameters resemble a strip in hot phosphoric acid, where a nitride rate of a few nm/min near 433 K is a rough typical value. The selectivity of such a bath is not a fixed number: it depends on temperature and on the silica dissolved in the acid. If it were 30, with the other inputs unchanged, the loss would be $0.330(50/30)=0.550$ nm. For these inputs, lower selectivity and an overetch of 10 percent beyond the last clearing each add about 0.22 nm, while a patchy skin that etches as slowly as the oxide adds about 1.1 nm. Each exceeds the temperature corrections above, so the 0.33 nm result should not be used as the complete oxide allowance for a process.

**Atomic scale.** With a rough oxide density of 2.2 g/cm³, the cube root of the volume per SiO₂ unit is 0.357 nm. The calculated loss is about 0.9 of this length. It should be read as an average over an area containing many such units, since the model of a smoothly receding surface cannot describe the depth at an individual atomic site.

The remaining digits and intermediate values are in the numerical output below.

## Table of computed values

```
nominal nitride thickness: 100 nm
thickness half-range: 5 percent
rate half-range: 3 percent
selectivity: 50
nominal nitride rate (rough): 5.0 nm/min
bath temperature (rough): 433 K
pad oxide (rough): 10 nm
thinnest nitride: 95.0 nm
thickest nitride: 105.0 nm
slowest nitride rate: 4.85 nm/min
fastest nitride rate: 5.15 nm/min
first clearing: 18.447 min
last clearing: 21.649 min
longest oxide exposure: 3.203 min
oxide rate at fast site: 0.103 nm/min
WORST-CASE OXIDE LOSS: 0.3299 nm
same in angstrom: 3.30 angstrom
loss from time marching: 0.3298 nm
marching time step: 0.002 min
share of pad oxide lost: 3.3 percent
small-spread estimate: 0.3200 nm
half count, from nominal clearing: 0.1600 nm
loss, uniform oxide rate: 0.3203 nm
loss, rate error common to wafer: 0.2000 nm
loss, thick sites also fast: 0.0777 nm
overetch: 10 percent of clearing time
extra loss from overetch: 0.2230 nm
total loss with overetch: 0.5529 nm
oxidized skin thickness: 1.0 nm
extra loss, uniform skin: 0.0619 nm
extra loss, skin on slow thick site: 1.0619 nm
low selectivity: 30
loss at low selectivity: 0.5498 nm
nitride activation energy (rough): 1.0 eV
oxide activation energy (rough): 1.2 eV
site heating for fastest rate: 0.48 K
loss, thermal rate spread: 0.3319 nm
bath shift: 5 K
selectivity in hotter bath: 47.0
loss in hotter bath: 0.3507 nm
oxide density (rough): 2.2 g/cm3
length per SiO2 unit: 0.357 nm
loss in SiO2 unit lengths: 0.93
```
